# Charge-free domains in an elliptical CoFeB element

**Premises.** The element is a flat, simply connected film of uniform thickness $h$ with a smooth edge. Its magnetisation is $\mathbf M=M_s\mathbf m$, where $\mathbf m$ is an in-plane unit vector, uniform through the thickness. Exchange and anisotropy are left out, and walls are sharp lines. Volume charge is $-\nabla\cdot\mathbf M$. A wall with normal $\mathbf n$ pointing from side 1 to side 2 carries the surface charge $\sigma=M_s(\mathbf m_1-\mathbf m_2)\cdot\mathbf n$.

The edge is $Q(\varphi)=(a\cos\varphi,\,b\sin\varphi)$ with $a>b$, and I write $c^2=a^2-b^2$. The magnetisation circulates counterclockwise. I want the wall of the charge-free state.

## Wrong attempt: this wall carries charge

With $\mathbf m=(\cos\theta,\sin\theta)$, zero volume charge means

$$-\sin\theta\,\partial_x\theta+\cos\theta\,\partial_y\theta=0 .$$

So $\theta$ is constant along the direction $\mathbf u=(-\sin\theta,\cos\theta)$. Since $\mathbf u$ depends on $\theta$ alone, these characteristics are straight lines normal to $\mathbf m$. Zero edge charge makes $\mathbf m$ tangential at the edge, so the characteristics start there as inward normals:

$$\mathbf m=\frac{(-a\sin\varphi,\;b\cos\varphi)}{N},\qquad \mathbf u=\frac{(-b\cos\varphi,\;-a\sin\varphi)}{N},\qquad N=\sqrt{a^2\sin^2\varphi+b^2\cos^2\varphi}.$$

I follow the normals of the upper edge, $0<\varphi<\pi$, to $P=Q+\ell\,\mathbf u$. Then

$$\frac{\partial P}{\partial\varphi}=\left(N-\frac{ab\,\ell}{N^2}\right)\mathbf m ,$$

so neighbouring normals meet at $\ell=\rho=N^3/(ab)$, the radius of curvature. I let the upper domain run until this happens, which puts the wall on

$$x=\frac{c^2}{a}\cos^3\varphi,\qquad y=-\frac{c^2}{b}\sin^3\varphi .$$

This curve joins the centres of curvature at the ends of the long axis, $(\pm c^2/a,\,0)$, and dips to $(0,-c^2/b)$. It stays inside the element if $c<b$. Normals from the lower edge fill the region below it.

> **(F)** Both domains are free of volume charge and tangential at the edge, so the whole pattern is charge-free.

Along the curve $dP/d\varphi=\rho'\,\mathbf u$, so its length is the change in $\rho$, counted for both arms:

$$L_{\text{wrong}}=2\left(\frac{a^2}{b}-\frac{b^2}{a}\right).$$

**Wrong answer:** a charge-free state with a curved wall of length $L_{\text{wrong}}$.

## The symptom

I count flux through the short axis, $x=0$. Above the wall $\mathbf m=(-1,0)$ over a length $b+c^2/b$. Below it $\mathbf m=(1,0)$ over a length $b-c^2/b$. The net flux leaving the right half is therefore

$$\Phi=M_sh\,\frac{2c^2}{b}.$$

No flux crosses the edge, so a charge-free right half would need $\Phi=0$. Instead, the right half contains the charge $-\Phi$, and by the same count the left half contains $+\Phi$. The domains hold no volume charge, so all of it sits on the wall.

## The faulty line

Line (F) checks the interiors and the edge but skips the wall. There the condition is

$$(\mathbf m_1-\mathbf m_2)\cdot\mathbf n=0 .$$

For two different unit vectors, equal normal components force opposite tangential components. The wall line must then bisect the angle between $\mathbf m_1$ and $-\mathbf m_2$.

My curve has tangent $\mathbf u$ on each arm, so the upper magnetisation meets it head-on, with a normal component of magnitude 1. Zero charge would require $\mathbf m_2=\mathbf m_1$. But $m_x<0$ in the upper domain and $m_x>0$ in the lower one. The wall is charged all along both arms, with one sign on each arm.

## Mended derivation

**Stream function.** In a simply connected element without volume, edge or wall charge, there is a continuous single-valued $\psi$ with

$$\mathbf m=(\partial_y\psi,\,-\partial_x\psi),\qquad |\nabla\psi|=1,\qquad \psi=0\ \text{on the edge}.$$

Here $\nabla\psi=\mathbf u$, so $\psi$ grows at unit rate along each characteristic. For a wall with unit tangent $\mathbf s$ and normal $\mathbf n=(s_y,-s_x)$, $\mathbf m\cdot\mathbf n=\partial\psi/\partial s$. A continuous $\psi$ thus gives equal normal components on the two sides.

**Basic solution.** I take $\psi(P)=d(P)$, the distance from $P$ to the nearest edge point. It is continuous, because moving $P$ by some distance changes $d$ by no more than that distance. Where the nearest point is unique and $P$ is not its centre of curvature, $d$ is smooth and $\nabla d$ is the unit vector along the edge normal. The field is then free of volume charge, and it is tangential at the edge.

The direction jumps where two or more edge points are equally near. A circle of radius $d(P)$ about such a point has no edge point inside it and touches the edge at each nearest point. The walls therefore lie on the locus of centres of inscribed circles that touch the edge at two or more points. End points where the touching points merge close this locus.

**The ellipse.** For $P=(x,0)$ the squared distance to $Q(\varphi)$ is

$$c^2\cos^2\varphi-2ax\cos\varphi+x^2+b^2 .$$

If $|x|<c^2/a$, the minimum lies at $\cos\varphi=ax/c^2$. It is reached at two mirror-image edge points, and

$$d(x,0)=b\sqrt{1-\frac{x^2}{c^2}} .$$

If $|x|\ge c^2/a$, the nearest point is a single end of the long axis.

Off the axis there is no further wall. For $P$ in the upper half, the nearest edge point is also in the upper half. The normal from $Q(\varphi)$ reaches the axis at $x=(c^2/a)\cos\varphi$, in the same left-to-right order as the edge points. These segments are chords of the convex upper half-ellipse whose ends do not interleave, so no two of them cross. Hence $P$ has one nearest point, and reflection covers the lower half.

The wall is the straight segment between the two centres of curvature:

$$\boxed{\,y=0,\quad |x|\le \frac{c^2}{a},\qquad L=\frac{2(a^2-b^2)}{a}\,}$$

At $x=(c^2/a)\cos\varphi$ the two sides have

$$\mathbf m_{\text{upper}}=\frac{(-a\sin\varphi,\;b\cos\varphi)}{N},\qquad \mathbf m_{\text{lower}}=\frac{(a\sin\varphi,\;b\cos\varphi)}{N}.$$

Their normal components agree, so $\sigma=0$. The two directions are antiparallel at the centre and merge at the wall ends.

## Size of the error

I take a model element of the CoFeB kind with semi-axes $a=$ 250 nm and $b=$ 200 nm, and an assumed $M_s$ of 1.2 × 10⁶ A/m. The wrong wall dips 112 nm below the long axis, so it fits inside the element.

| Quantity | Wrong wall | Mended wall |
|---|---:|---:|
| Length (nm) | 305 | 180 |
| Mean charge density, magnitude on each arm (A/m) | 1.77 × 10⁶ | 0 |

The wrong length is too large by 69.4 %. The mean charge density on an arm is $\Phi$ divided by the arm's area $hL_{\text{wrong}}/2$, so the thickness cancels. It equals 1.48 $M_s$, against a limit of $2M_s$ for magnetisations meeting head-on from both sides. The unbalanced flux $\Phi$ is 56.2 % of $2bhM_s$, the flux that a uniformly magnetised short-axis section would carry.